# The Beta Density of a Filtered Two-State Telegraph Signal

## What can the answer depend on?

A trap in a gate oxide switches a transistor current between two levels, $I_{\rm low}$ and $I_{\rm low}+\Delta I$. Write the unfiltered current as $I_{\rm low}+\Delta I\,s(t)$, with $s=0$ or $1$. It passes through a first-order low-pass filter of time constant $\tau$ and unit gain at zero frequency. The filtered current is $I_{\rm low}+\Delta I\,y(t)$, where

$$\tau\frac{dy}{dt}=s(t)-y .$$

Let $a$ be the rate of the jump $0\to1$ and $b$ that of $1\to0$. Both are constant, so the dwell times are exponentially distributed. The filter does not act back on the trap, and no other noise is present.

The current levels have dropped out of the equation for $y$. What remains are three quantities with dimensions, $a$, $b$ and $\tau$, and they form two independent dimensionless numbers:

$$\alpha=a\tau,\qquad \beta=b\tau .$$

The stationary density of $y$ must therefore have the form $p(y;\alpha,\beta)$. Renaming the levels, $s\to1-s$ and $y\to1-y$, leaves the filter equation unchanged and exchanges the rates. Hence

$$p(y;\alpha,\beta)=p(1-y;\beta,\alpha).$$

From here on, time is measured in units of $\tau$, so that $\dot y=s-y$. Multiplying by $e^t$ gives $d(e^ty)/dt=e^ts$. Integrating from the distant past, whose initial value is forgotten as $e^{-t}$, gives

$$y(t)=\int_0^\infty e^{-u}s(t-u)\,du .$$

This is a weighted average of zeros and ones with total weight 1, so $0\le y\le1$. It is stationary because $s$ is.

## First case: equal rates

Take $\alpha=\beta=\kappa$. Let $p_1(y)$ and $p_0(y)$ be the joint densities of the output and the state, with $p=p_0+p_1$. In state 1 the output moves with velocity $1-y$; in state 0 it moves with velocity $-y$. Probability at $y$ changes by this drift and by jumps of $s$, during which $y$ is continuous:

$$\partial_tp_1=-\partial_y[(1-y)p_1]-\kappa p_1+\kappa p_0,$$
$$\partial_tp_0=+\partial_y[y\,p_0]+\kappa p_1-\kappa p_0 .$$

The jump terms cancel in the sum, leaving $\partial_tp=-\partial_yJ$ with the total flux

$$J(y)=(1-y)p_1-y\,p_0 .$$

The probability of finding the output below some value $c$ can change by flow through $c$ alone, since nothing lies below 0. In the stationary state it does not change, so $J(c)=0$ for every $c$:

$$(1-y)p_1=y\,p_0 .$$

With $p_0=p-p_1$ this reads $(1-y)p_1+yp_1=yp$, and therefore

$$p_1=y\,p,\qquad p_0=(1-y)\,p .$$

Now define $g=y(1-y)p$, which equals $(1-y)p_1$. The stationary equation for $p_1$ becomes

$$g'=\kappa(p_0-p_1)=\kappa(1-2y)p=\kappa\,\frac{1-2y}{y(1-y)}\,g .$$

The numerator is the derivative of the denominator, so $\ln g=\kappa\ln[y(1-y)]+{\rm const}$ and

$$p(y)\propto[y(1-y)]^{\kappa-1}.$$

**Limit check.** At $\kappa=1$ the density is uniform, with variance $1/12$. The integral for $y$ gives the variance by another route. The covariance of $s$ at equal rates is $\tfrac14e^{-2\kappa|u|}$: the variance of $s$ is $\tfrac14$, and deviations of its occupation probability relax at the sum of the rates. Thus

$$V=\frac14\int_0^\infty\!\!\int_0^\infty e^{-u-v}e^{-2\kappa|u-v|}\,du\,dv .$$

The two halves $u>v$ and $u<v$ contribute equally. For $u=v+r$ with $r>0$, the integrand is $e^{-2v}e^{-(1+2\kappa)r}$, which integrates to $\tfrac12\cdot1/(1+2\kappa)$. Doubling gives $V=\tfrac14/(1+2\kappa)$, which is $1/12$ at $\kappa=1$, as required.

## Unequal rates

The drift is unchanged, so the zero-flux relation still holds. Only the jump terms change:

$$g'=\alpha p_0-\beta p_1=\alpha(1-y)p-\beta yp=\left(\frac{\alpha}{y}-\frac{\beta}{1-y}\right)g .$$

Since $\int dy/(1-y)=-\ln(1-y)$, integration gives $\ln g=\alpha\ln y+\beta\ln(1-y)+{\rm const}$. Dividing $g$ by $y(1-y)$ and normalizing,

$$\boxed{p(y)=\frac{y^{\alpha-1}(1-y)^{\beta-1}}{B(\alpha,\beta)}},\qquad B(\alpha,\beta)=\int_0^1y^{\alpha-1}(1-y)^{\beta-1}dy=\frac{\Gamma(\alpha)\Gamma(\beta)}{\Gamma(\alpha+\beta)} .$$

The integral converges for all positive rates, and the result has the required exchange symmetry.

The exponent at $y=0$ has a direct meaning. To fall from $y_0$ to a small $\epsilon$, the output needs the time $\ln(y_0/\epsilon)$ without an upward jump. The probability of that is $e^{-\alpha\ln(y_0/\epsilon)}=(\epsilon/y_0)^\alpha$. The mean wait for the next upward jump, $1/\alpha$, does not depend on $\epsilon$. The fraction of time spent below $\epsilon$ therefore scales as $\epsilon^\alpha$, and its derivative as $\epsilon^{\alpha-1}$.

### A second route, through the moments

The flux argument assumed that a density exists. The moments $m_n=E[y^n]$ remove that assumption. Stationarity of $E[y^n]$ for $n\ge1$ gives

$$0=nE[y^{n-1}(s-y)]\quad\Rightarrow\quad E[s\,y^{n-1}]=m_n .$$

For $E[s\,y^n]$ there is a drift term and a jump term. Using $s^2=s$,

$$0=n\left(E[s\,y^{n-1}]-E[s\,y^n]\right)+\alpha E[(1-s)y^n]-\beta E[s\,y^n].$$

Inserting $E[s\,y^{n-1}]=m_n$ and $E[s\,y^n]=m_{n+1}$,

$$0=n(m_n-m_{n+1})+\alpha(m_n-m_{n+1})-\beta m_{n+1},$$
$$m_{n+1}=\frac{\alpha+n}{\alpha+\beta+n}\,m_n,\qquad m_0=1 .$$

For $n=0$ the drift term is absent and the same formula results. The beta density has the moment ratio $B(\alpha+n+1,\beta)/B(\alpha+n,\beta)$, which equals the same fraction by $\Gamma(z+1)=z\Gamma(z)$. Polynomials approximate every continuous function on $[0,1]$, so the moments fix the distribution. The beta law is thus the unique stationary result, with no extra point weight at the ends.

### Mean, variance and inversion

Put $\Lambda=\alpha+\beta$ and $m=m_1=\alpha/\Lambda$. Then

$$V=m\left(\frac{\alpha+1}{\Lambda+1}-\frac{\alpha}{\Lambda}\right)=m\,\frac{\Lambda-\alpha}{\Lambda(\Lambda+1)}=\frac{m(1-m)}{1+\Lambda}.$$

The filter leaves the mean alone and reduces the variance of $s$, which is $m(1-m)$, by the factor $1+\Lambda$. For $\alpha=\beta=\kappa$ this is the earlier result.

If both current levels are known, so that $y$ can be formed from the record, the relation can be inverted:

$$\Lambda=\frac{m(1-m)}V-1,\qquad a=\frac{m\Lambda}{\tau},\qquad b=\frac{(1-m)\Lambda}{\tau}.$$

## Shapes and the two extreme limits

The logarithmic slope is

$$\frac{p'}p=\frac{\alpha-1}{y}-\frac{\beta-1}{1-y}.$$

It vanishes when $(\alpha-1)(1-y)=(\beta-1)y$, that is, at

$$y_*=\frac{\alpha-1}{\alpha+\beta-2}.$$

The derivative of the slope, $-(\alpha-1)/y^2-(\beta-1)/(1-y)^2$, is positive if both parameters are below 1 and negative if both exceed 1. The first case is a U with a minimum at $y_*$, the second a bell with a maximum there. If one parameter is below 1 and the other above, both terms of $p'/p$ have the same sign and the density is monotonic.

**Slow switching.** Let $\alpha,\beta\to0$ at fixed ratio. From $\Gamma(x)\simeq1/x$, $B\simeq(\alpha+\beta)/(\alpha\beta)$. Away from the ends $p\simeq B^{-1}/[y(1-y)]$, so the weight between $\epsilon$ and $1-\epsilon$ is

$$\frac{\alpha\beta}{\alpha+\beta}\int_\epsilon^{1-\epsilon}\left(\frac1y+\frac1{1-y}\right)dy=\frac{2\alpha\beta}{\alpha+\beta}\ln\frac{1-\epsilon}{\epsilon}.$$

This can be counted directly. A full cycle lasts $1/\alpha+1/\beta$ and contains two transits. During a rise $1-y$ decays exponentially from $1-\epsilon$ to $\epsilon$, which takes $\ln[(1-\epsilon)/\epsilon]$; a fall takes equally long. The remaining weight sits at the two levels.

**Fast switching.** Let $\Lambda\to\infty$ at fixed $m$, and set $y=m+x$. The large part of $\ln p$ is $\alpha\ln y+\beta\ln(1-y)$. Its first derivative at $m$ is $\alpha/m-\beta/(1-m)=\Lambda-\Lambda=0$. Its second is

$$-\frac{\alpha}{m^2}-\frac{\beta}{(1-m)^2}=-\Lambda\left(\frac1m+\frac1{1-m}\right)=-\frac{\Lambda}{m(1-m)} .$$

So $p$ tends to a Gaussian of variance $m(1-m)/\Lambda$. Typical deviations scale as $\Lambda^{-1/2}$, and the cubic term, of order $\Lambda x^3$, is then of order $\Lambda^{-1/2}$ as well. For $m\ne\tfrac12$ this is the size of the leading correction. At $m=\tfrac12$ the density is symmetric about $m$, all odd terms in $x$ vanish, and the leading correction, from terms such as $\Lambda x^4$, is of order $1/\Lambda$.

## Reading the trap state from the output

The zero-flux relation says more than was needed for the density:

$$P(s=1\,|\,y)=\frac{p_1}{p}=y .$$

The normalized output is itself the probability that the trap is in its high-current state. Given one value of $y$ and no other information, the best guess is state 1 for $y>\tfrac12$ and state 0 for $y<\tfrac12$. The error probability is

$$\mathcal E=\int_0^{1/2}y\,p\,dy+\int_{1/2}^1(1-y)\,p\,dy .$$

Because $B(\alpha+1,\beta)=mB(\alpha,\beta)$, the product $yp$ is $m$ times the beta density with parameters $(\alpha+1,\beta)$. Likewise $(1-y)p$ is $1-m$ times the one with $(\alpha,\beta+1)$. If $F(c;\alpha,\beta)$ denotes the integral of the beta density from 0 to $c$,

$$\mathcal E=m\,F(\tfrac12;\alpha+1,\beta)+(1-m)\left[1-F(\tfrac12;\alpha,\beta+1)\right].$$

The restriction to one value matters. With a noiseless continuous record, $s=y+\tau\,dy/dt$ (in ordinary time) recovers the state without error.

### What survives without exponential dwell times

The derivation of $J=0$ used stationarity and the filter velocities, not the jump rates. The conditional law and the threshold $\tfrac12$ therefore hold for any stationary two-level signal. The beta density does not.

A simulation with gamma-distributed dwell times of shape 3 shows the difference. Mean dwell times of $2\tau$ in the low state and $1.25\tau$ in the high state were kept fixed. The variance of $y$ was 0.0675, against 0.1029 for exponential dwell times, a reduction of 34 %. In each output interval of width 0.1 holding more than 2 % of the samples, the fraction of high states still agreed with the mean output to within 0.03.

## More than one trap

For independent traps whose current steps add, linearity of the filter gives $I=I_{\rm low}+\sum_i\Delta I_i\,y_i$. Each $y_i$ has its own beta law, means and variances add, and the density of the sum is a convolution.

Take two identical traps and $z=y_1+y_2$. For small $z$, put $y_1=zt$:

$$p_2(z)=\int_0^zp(x)p(z-x)\,dx\simeq\frac{z^{2\alpha-1}}{B(\alpha,\beta)^2}\int_0^1[t(1-t)]^{\alpha-1}dt .$$

By the exchange symmetry, the exponent at $z=2$ is $2\beta-1$. If $p_2$ were a beta density stretched to $[0,2]$, these exponents would force its parameters to be $2\alpha$ and $2\beta$. Its variance would be $4m(1-m)/(1+2\Lambda)$, while the true one is $2m(1-m)/(1+\Lambda)$. Equality needs $2+2\Lambda=1+2\Lambda$, which is impossible. The sum of two identical traps is therefore never beta distributed. The ratio of the two variances tends to 1 for $\Lambda\to\infty$, where both laws become Gaussian.

For slow traps the difference is plain in the middle of the range. At $z=1$,

$$p_2(1)=\frac1{B(\alpha,\beta)^2}\int_0^1[x(1-x)]^{\alpha+\beta-2}dx ,$$

which diverges for $\alpha+\beta\le1$. This central peak comes from the times when one trap is high and the other low. If both $\alpha$ and $\beta$ are below $\tfrac12$, the density diverges at $z=0$ and $z=2$ as well, and there are three peaks.

## One trap seen through two filters

Consider a small silicon n-channel transistor at 300 K: gate area $100\times50$ nm$^2$, a 2.0 nm SiO$_2$ gate oxide, drain current 1.0 µA and transconductance 10 µS. These are rough typical values. An electron trap lies 0.5 nm from the channel. When filled it lowers the current, so $s=1$ means an empty trap, and $a$ and $b$ are the inverse mean emission and capture times. Take $1/a=2.00$ ms and $1/b=1.25$ ms.

Spread over the gate area $A$, the trapped charge is a sheet at distance $t_{\rm ox}-d$ from the gate. Keeping the channel unchanged requires the extra gate voltage

$$\Delta V=\frac{e(t_{\rm ox}-d)}{\varepsilon A}=1.39\ {\rm mV},$$

with $\varepsilon=3.9\,\varepsilon_0$. At fixed gate voltage the current step is $\Delta I=10\ \mu{\rm S}\times1.39\ {\rm mV}=13.9$ nA.

**Filter of 1 ms.** Here $\alpha=1/2.00=0.5$ and $\beta=1/1.25=0.8$, so $m=0.5/1.3=0.385$ and $V=0.385\times0.615/2.3=0.103$. The mean lies $0.385\times13.9=5.35$ nA above the low level, and the standard deviation is $\sqrt{0.103}\times13.9=4.5$ nA. Both parameters are below 1: the density is a U with its minimum at $y_*=(-0.5)/(-0.7)=0.714$. There is still much weight between the levels, 63 % of the time in $0.1<y<0.9$.

**Filter of 5 ms.** For the same trap $\alpha=2.5$ and $\beta=4$. The mean is unchanged, the standard deviation falls to 2.5 nA, and the density is a bell with its maximum at $1.5/4.5=0.333$. The output is between 0.1 and 0.9 for 96 % of the time. Such a histogram has one peak, although the trap has two states.

The reading error at $y=\tfrac12$ is 19.6 % with the first filter and 32.3 % with the second; simulated signals gave 19.6 % and 32.2 %. Guessing "filled" without looking would be wrong in 38.5 % of cases, so a single output of the slower filter adds little. The moments of the simulated 1 ms record returned 1.996 ms and 1.247 ms for the two trap times.

For two such traps and the 1 ms filter, the variance of $z$ is 0.206, whereas the beta law with the same end exponents would have 0.263.

### Beside a real transistor

Trap times in real devices range over many decades, and milliseconds are not unusual. The uniform-sheet estimate of the step is weaker: a real channel conducts unevenly, and a trap above a narrow current path can produce a step several times larger. That rescales $\Delta I$ but leaves $p(y)$ unchanged. Temperature does change $p(y)$. If both rates have an assumed activation energy of 0.5 eV and the bias is fixed, heating to 358 K multiplies them by 23. Then $\alpha=11.5$ and $\beta=18.4$, and the 1 ms filter gives a bell instead of a U. Even 1 K raises the rates by 6.6 % and lowers $V$ by 3.6 %.

Other departures, for the 1 ms filter at 300 K, are estimated as follows.

- **Other traps.** A density of $10^{17}$ cm$^{-3}$eV$^{-1}$, counted through the oxide and over an energy window of $4k_BT$, gives 0.10 further active traps on average, or a 10 % chance of at least one. One identical extra trap would double the variance.
- **A metastable empty state.** Entered at 0.1 per ms and left at 1 per ms, with the mean dwell times fixed, it raises $V$ by 2.1 %. The shape changes more than this suggests: the slowest escape rate from the two empty states is 0.67 per ms, so the exponent at $y=1$ is that of $\beta=0.67$ instead of 0.8, and the moment inversion returns times about 4 % too long.
- **Electronic noise.** Shot noise and the channel thermal noise of a transistor in saturation, both counted in full, give 10 pA rms, or 0.075 % of the step. Amplifier noise and low-frequency background noise are not included.
- **A second filter pole of 0.01 ms.** It lowers $V$ by 0.013 %.
- **Exchange with the gate.** For a 3.1 eV barrier, a tunnelling mass of 0.4 electron masses and an oxide drop of 0.8 V, the tunnelling factor to the gate, at equal electron energy, is $4\times10^{-5}$ of that to the channel. This is not a ratio of rates. The empty states of the gate lie up to about 0.8 eV lower, and if the rates are thermally activated, an activation energy lower by $k_BT\ln(1/4\times10^{-5})\approx0.26$ eV cancels the factor, so emission to the gate cannot be ruled out. Exchange with the gate at constant rates only adds to $a$ and $b$: the beta law remains, but the inferred times are then not those of exchange with the channel alone. The field is 4 MV/cm, below the rough 10 MV/cm at which good SiO$_2$ breaks down.

The numerical output below lists most of these values together with the densities at selected points.

## Computed values

```
Emission, capture time: 2.00, 1.25 ms
Gate width, length: 100, 50 nm
Oxide thickness, trap depth: 2.0, 0.5 nm
Drain current: 1.0 uA; transconductance: 10.0 uS
Temperature: 300 K
Threshold shift by the trap: 1.392 mV
Current step: 13.92 nA
Step / drain current: 1.39 %
--- filter time constant 1.0 ms ---
alpha, beta: 0.500, 0.800 (no unit)
B(alpha,beta): 2.29929 (no unit)
Mean y, variance of y: 0.3846, 0.10291 (no unit)
Mean above low level: 5.35 nA
Standard deviation: 4.47 nA
Interior extremum at y: 0.7143 (no unit)
p(y) at y = 0.1, 0.5, 0.9: 1.4046, 0.7065, 0.7266 (no unit)
Time with 0.1 < y < 0.9: 63.49 %
Reading error at y = 1/2, formula: 19.58 %
Reading error at y = 1/2, simulated: 19.61 %
--- filter time constant 5.0 ms ---
alpha, beta: 2.500, 4.000 (no unit)
B(alpha,beta): 0.02771 (no unit)
Mean y, variance of y: 0.3846, 0.03156 (no unit)
Mean above low level: 5.35 nA
Standard deviation: 2.47 nA
Interior extremum at y: 0.3333 (no unit)
p(y) at y = 0.1, 0.5, 0.9: 0.8321, 1.5951, 0.0308 (no unit)
Time with 0.1 < y < 0.9: 96.26 %
Reading error at y = 1/2, formula: 32.28 %
Reading error at y = 1/2, simulated: 32.22 %
--- further results, 1 ms filter ---
Emission time from simulated moments: 1.996 ms
Capture time from simulated moments: 1.247 ms
Variance of y, gamma dwells (shape 3): 0.0675 (no unit)
Two equal traps, variance of sum: 0.20581 (no unit)
Beta law with same end exponents: 0.26298 (no unit)
--- neglected effects, 1 ms filter, rough inputs ---
Shot and channel thermal noise, rms: 10.38 pA
Noise / current step: 0.075 %
Second pole of 0.01 ms, variance: -0.0127 %
Metastable state, enter and leave rate: 0.1, 1.0 per ms
Metastable state, change of variance: +2.12 %
Barrier: 3.1 eV; mass: 0.4 electron masses
Gate / channel tunnelling factor: 4.3e-05 (no unit)
Oxide drop: 0.8 V; field: 4.0 MV/cm
Assumed trap density: 1e+17 per cm3 eV
Mean number of other active traps: 0.103 (no unit)
Chance of at least one: 9.8 %
Assumed activation energy of both rates: 0.5 eV
Rate change for +1 K: 6.64 %
Rate factor at 358 K: 23.0 (no unit)
alpha, beta at 358 K: 11.5, 18.4 (no unit)
```
